# Non-adiabatic Fröhlich shift and width of a parabolic band edge

## Result

An electron at the minimum of an empty parabolic conduction band couples to longitudinal optical (LO) phonons of frequency $\omega_{LO}$. To second order in the Fröhlich coupling, its on-shell self-energy at temperature $T$ is

$$
\Sigma=-\alpha\hbar\omega_{LO}\left[(n+1)+i\,n\right],\qquad n=\frac{1}{e^{\hbar\omega_{LO}/k_BT}-1}. \tag{1}
$$

The real part shifts the edge, and the imaginary part gives its lifetime $\tau$:

$$
\mathrm{Re}\,\Sigma=-\alpha\hbar\omega_{LO}(n+1),\qquad \frac1\tau=2\alpha\omega_{LO}\,n. \tag{2}
$$

Phonon emission supplies the whole shift, and phonon absorption supplies the whole width. The shift therefore carries the factor $n+1$, not $2n+1$.

## Premises and conventions

1. **Band.** The band is isotropic and non-degenerate, with energy $\varepsilon_{\mathbf k}=\hbar^2k^2/2m$ measured from the bare edge. It holds a single electron, so no final state is blocked.
2. **Phonons.** One LO branch without dispersion is in thermal equilibrium, with mean occupation $n$ in each mode.
3. **Coupling.** In a crystal of volume $V$ the interaction is
$$
H_{ep}=\sum_{\mathbf q\neq0}g_{\mathbf q}\,e^{i\mathbf q\cdot\mathbf r}\left(a_{\mathbf q}+a^\dagger_{-\mathbf q}\right),\qquad |g_{\mathbf q}|^2=\frac{e^2\hbar\omega_{LO}}{2\varepsilon_0Vq^2}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right), \tag{3}
$$
where $\varepsilon_\infty$ and $\varepsilon_s$ are the high-frequency and static relative permittivities. This form is used for all $q$, in the continuum limit.
4. **Order.** The self-energy is taken to second order in $g_{\mathbf q}$ and evaluated at the bare edge energy, $E=0$. It is retarded: $E$ means $E+i\eta$, with $\eta\to0^+$ after $V\to\infty$.

In Allen–Heine–Cardona theory the second-order correction consists of a Fan term, from the linear coupling taken twice, and a Debye–Waller term, from the quadratic coupling taken once. The interaction (3) is linear in the displacements, so it yields the Fan term alone.

The polaron length and the coupling constant are defined by

$$
r_p=\sqrt{\frac{\hbar}{2m\omega_{LO}}},\qquad
\alpha=\frac{e^2}{8\pi\varepsilon_0\,\hbar\omega_{LO}\,r_p}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right). \tag{4}
$$

Solving the second definition for the permittivity factor and inserting it in (3) gives

$$
|g_{\mathbf q}|^2=\frac{4\pi\alpha(\hbar\omega_{LO})^2r_p}{Vq^2}. \tag{5}
$$

## Proof

### Step 1: the Fan term

The interaction changes the phonon number by one, so its first-order expectation value vanishes. In second order, the electron at $\mathbf k=0$ reaches an intermediate state of wavevector $\mathbf q$ in two ways:

- Emission has the squared matrix element $|g_{\mathbf q}|^2(n_{-\mathbf q}+1)$ and raises the phonon energy by $\hbar\omega_{LO}$.
- Absorption has the squared matrix element $|g_{\mathbf q}|^2n_{\mathbf q}$ and lowers the phonon energy by $\hbar\omega_{LO}$.

Both expressions are linear in the mode occupation, so the thermal average replaces each occupation by $n$. Dividing by the energy differences and summing gives

$$
\Sigma(E)=\sum_{\mathbf q}|g_{\mathbf q}|^2\left[\frac{n+1}{E-\varepsilon_{\mathbf q}-\hbar\omega_{LO}+i\eta}+\frac{n}{E-\varepsilon_{\mathbf q}+\hbar\omega_{LO}+i\eta}\right]. \tag{6}
$$

### Step 2: reduction to one integral

For $V\to\infty$ the sum becomes $V(2\pi)^{-3}\int4\pi q^2\,dq$. The factor $q^2$ cancels the $1/q^2$ of (5). With $x=qr_p$, definition (4) gives $\varepsilon_{\mathbf q}=\hbar\omega_{LO}x^2$.

The prefactor is

$$
\frac{4\pi}{(2\pi)^3}\,4\pi\alpha\,\hbar\omega_{LO}=\frac{2\alpha}{\pi}\hbar\omega_{LO}.
$$

At $E=0$, with $\delta=\eta/\hbar\omega_{LO}$, equation (6) becomes

$$
\Sigma=\frac{2\alpha}{\pi}\hbar\omega_{LO}\left[(n+1)F(-1+i\delta)+nF(1+i\delta)\right],\qquad F(z)=\int_0^\infty\frac{dx}{z-x^2}. \tag{7}
$$

### Step 3: the integral

Let $z$ lie off the non-negative real axis, and let $s=\sqrt{-z}$ be the principal root, so that $\mathrm{Re}\,s>0$. Then

$$
F(z)=-\int_0^\infty\frac{dx}{x^2+s^2}=-\frac{\pi}{2s}. \tag{8}
$$

For real $s>0$ this follows from the antiderivative $s^{-1}\arctan(x/s)$. For $\mathrm{Re}\,s>0$ the denominator has no zero on the path and the integral converges uniformly on compact sets of $s$. Both sides are therefore analytic there, and the identity theorem extends the equality.

### Step 4: emission

As $\delta\to0^+$, the argument $z=-1+i\delta$ gives $s\to1$. Hence $F\to-\pi/2$, and the emission term is

$$
\Sigma_{em}=-\alpha\hbar\omega_{LO}(n+1). \tag{9}
$$

It is real because the energy condition $\varepsilon_{\mathbf q}=-\hbar\omega_{LO}$ has no solution.

### Step 5: absorption

For $z=1+i\delta$, the number $-z=-1-i\delta$ lies just below the negative real axis. Its principal root tends to $-i$, so $F\to-i\pi/2$ and

$$
\Sigma_{abs}=-i\,\alpha\hbar\omega_{LO}\,n. \tag{10}
$$

The vanishing real part can be confirmed directly. An antiderivative of $1/(1-x^2)$ is $\tfrac12\ln|(1+x)/(1-x)|$, which is zero at $x=0$ and tends to zero as $x\to\infty$. Cutting out the interval from $1-a$ to $1+a$ leaves

$$
\int_0^{1-a}\frac{dx}{1-x^2}+\int_{1+a}^\infty\frac{dx}{1-x^2}=\frac12\ln\frac{2-a}{2+a}\;\longrightarrow\;0\qquad(a\to0^+). \tag{11}
$$

Intermediate states with $x<1$ lie below the initial energy and push the edge up. Those with $x>1$ lie above it and push the edge down. By (11) the two contributions cancel.

The sum of (9) and (10) is (1).

### Step 6: the lifetime

The on-shell amplitude evolves as $e^{-i\Sigma t/\hbar}$, so the occupation probability decays as $e^{2\,\mathrm{Im}\Sigma\,t/\hbar}$. Hence $1/\tau=-2\,\mathrm{Im}\,\Sigma/\hbar=2\alpha\omega_{LO}n$.

Fermi's golden rule gives the same rate. Energy conservation for absorption fixes $q_0=1/r_p$, and

$$
\frac{2\pi}{\hbar}\,n\sum_{\mathbf q}|g_{\mathbf q}|^2\,\delta(\varepsilon_{\mathbf q}-\hbar\omega_{LO})
=\frac{2\pi n}{\hbar}\,\frac{2\alpha}{\pi}\hbar\omega_{LO}\int_0^\infty\delta(x^2-1)\,dx=2\alpha\omega_{LO}n,
$$

since the last integral equals $1/2$. This completes the proof of (2). $\blacksquare$

## Consequences

**Adiabatic limit.** Dropping $\pm\hbar\omega_{LO}$ from the denominators of (6) at $E=0$ makes both terms proportional to $-1/x^2$, and their weights add to $2n+1$. With a lower cutoff $x_c$ the result is

$$
\Sigma_{ad}=-\frac{2\alpha}{\pi}\hbar\omega_{LO}\,\frac{2n+1}{x_c},
$$

which diverges as $x_c\to0$. The phonon energy in the denominators is what makes the edge shift finite.

**Ratio of width to shift.** From the Bose function, $n/(n+1)=e^{-\hbar\omega_{LO}/k_BT}$, so

$$
\frac{\mathrm{Im}\,\Sigma}{\mathrm{Re}\,\Sigma}=e^{-\hbar\omega_{LO}/k_BT}.
$$

**Temperature limits.** For $T\to0$ the shift tends to $-\alpha\hbar\omega_{LO}$ and the decay rate to zero. For $k_BT\gg\hbar\omega_{LO}$, the expansion $n+1=k_BT/\hbar\omega_{LO}+\tfrac12+\dots$ gives

$$
\mathrm{Re}\,\Sigma\to-\alpha\left(k_BT+\tfrac12\hbar\omega_{LO}\right),
$$

so the slope of the edge with temperature tends to $-\alpha k_B$.

## Numerical illustration: conduction band of a model polar semiconductor

The model channel material has an assumed effective mass of 0.1 electron masses, assumed relative permittivities $\varepsilon_\infty=$ 10 and $\varepsilon_s=$ 12, and an assumed LO phonon energy of 40 meV. The temperature is 300 K.

Definitions (4) give $r_p=$ 3.09 nm and $\alpha=$ 0.0972. The Bose function gives $n=$ 0.270. Equations (1) and (2) then yield:

| Quantity | Value |
|---|---|
| Shift at $T\to0$, $-\alpha\hbar\omega_{LO}$ | −3.89 meV |
| Shift at the stated temperature, $\mathrm{Re}\,\Sigma$ | −4.94 meV |
| Thermal part of the shift, $-\alpha\hbar\omega_{LO}n$ | −1.05 meV |
| $\mathrm{Im}\,\Sigma$ | −1.05 meV |
| Lifetime $\tau$ | 313 fs |

The thermal part of the shift equals $\mathrm{Im}\,\Sigma$, as (1) requires. In this model, heating from $T\to0$ to 300 K lowers the conduction-band edge by 1.05 meV through the Fröhlich coupling.